# Schottky leakage against field: notes on two formulas

Two expressions for the reverse current density of a metal contact on an n-type semiconductor are annotated here. The image formula is

$$J_{\rm im}=J_0\exp\!\left[\frac{q}{kT}\sqrt{\frac{qE}{4\pi\varepsilon}}\right],\qquad J_0=A^*T^2e^{-q\phi_B/kT},$$

and the tunnel formula is

$$J_{\rm tf}=\frac{A^*Tq\hbar E}{k}\sqrt{\frac{\pi}{2mkT}}\;\exp\!\left[-\frac{q\phi_B}{kT}+\frac{(q\hbar E)^2}{24m(kT)^3}\right].$$

Here $q>0$, $E$ is the magnitude of the field at the metal, $\phi_B$ is the barrier in volts before image lowering, and $m$ is one isotropic effective mass. $J$ is the magnitude of the electron current from metal to semiconductor; the return flow is dropped. With full depletion and uniform doping, $E=\sqrt{2qN_D(V_R+V_{bi})/\varepsilon}$.

**On the worked case.** A silicon diode at $V_R=$ 45 V, $T=$ 300 K and $E=$ 0.35 MV/cm is taken, with $\varepsilon/\varepsilon_0=$ 11.7 (compiled value, Ioffe Institute, 300 K). The model assumes $m=$ 0.26 $m_e$, $\phi_B=$ 0.65 V and $V_{bi}=$ 0.45 V. The field then implies $N_D=$ 8.71 × 10¹⁵ cm⁻³ and a depletion width $w_d=2(V_R+V_{bi})/E=$ 2600 nm.

## Comments on the origin

**On "$A^*T/k$".** Let $W$ be the energy of normal motion, measured from the metal Fermi level. For Boltzmann occupation, summing over transverse momentum gives

$$J=\frac{A^*T}{k}\int D(W)e^{-W/kT}dW,\qquad A^*=\frac{qmk^2}{2\pi^2\hbar^3}.$$

With the depth $u=(q\phi_B-W)/kT$ below the unlowered top, the gain over $J_0$ is

$$G=\frac{J}{J_0}=\int D(u)\,e^{u}\,du .$$

Setting $D=1$ for $u<0$ and $D=0$ for $u>0$ gives $G=1$.

**On the number of parameters.** For a triangular barrier, $qE$, $\hbar$, $m$ and $kT$ form one dimensionless group. The image force brings in $q^2/\varepsilon$ and a second group; the barrier height supplies a third:

$$\theta=\frac{q\hbar E}{\sqrt{8m}\,(kT)^{3/2}},\qquad \lambda=\frac{1}{kT}\sqrt{\frac{q^3E}{4\pi\varepsilon}},\qquad b=\frac{q\phi_B}{kT}.$$

In the worked case $\theta=$ 1.61, $\lambda=$ 2.54 and $b=$ 25.1. The two formulas become $G_{\rm im}=e^{\lambda}$ and $G_{\rm tf}=2\sqrt\pi\,\theta\,e^{\theta^2/3}$.

**On the powers hidden in the exponents.** The definitions give these scaling exponents, each with the other listed quantities fixed:

| Quantity varied | power in $\lambda$ | power in $\theta^2$ |
|---|---|---|
| $E$ | 1/2 | 2 |
| $T$ | −1 | −3 |
| $m$ | 0 | −1 |
| $\varepsilon$, at fixed $E$ | −1/2 | 0 |
| $\varepsilon$, at fixed $N_D$ and voltage | −3/4 | −1 |
| $N_D$ or $V_R+V_{bi}$ | 1/4 | 1 |

The logarithmic slope $d\ln J/d\ln E$ is $\lambda/2$ for the image formula and $1+2\theta^2/3$ for the tunnel formula, here 1.27 and 2.73.

**On small and large reverse voltage.** For $V_R\ll V_{bi}$, $\lambda$ equals its zero-bias value times $1+V_R/(4V_{bi})$ to first order. For $V_R\gg V_{bi}$, it is proportional to $V_R^{1/4}[1+V_{bi}/(4V_R)]$. The tunnel exponent $\theta^2/3$ is linear in $V_R+V_{bi}$ throughout the depletion model.

## Comments on the triangular barrier

**On the saddle.** With distance $x=kT\,\xi/(qE)$, the WKB exponent is

$$S(u)=\frac1\theta\int_0^u\sqrt{u-\xi}\,d\xi=\frac{2u^{3/2}}{3\theta}.$$

Take $D=e^{-S}$ below the top and $D=1$ above it. Then $G=1+I(\theta)$, where

$$I(\theta)=\int_0^\infty e^{u-2u^{3/2}/(3\theta)}du .$$

The upper limit is infinite on the premise that energies near the Fermi level, $u=b$, contribute little. The exponent peaks at $u_s=\theta^2$ with value $\theta^2/3$ and second derivative $-1/(2\theta^2)$. The Gaussian integral supplies $2\sqrt\pi\,\theta$, which is the tunnel formula.

**On large $\theta$.** Put $u=\theta^2(1+z)^2$. The exponent becomes $\theta^2(1/3-z^2-2z^3/3)$, and $du=2\theta^2(1+z)dz$. Expanding the cubic term to second order leaves two contributions of order $\theta^{-2}$, namely $-1/2$ and $+5/12$, so

$$I=2\sqrt\pi\,\theta\,e^{\theta^2/3}\left[1-\frac{1}{12\theta^2}+O(\theta^{-4})\right].$$

**On small $\theta$.** Expanding $e^u$ and integrating term by term gives

$$I=\frac23\sum_{n=0}^{\infty}\frac{\Gamma\!\left(\frac{2n+2}{3}\right)}{n!}\left(\frac{3\theta}{2}\right)^{(2n+2)/3}.$$

Thus $G=1+\Gamma(5/3)(3\theta/2)^{2/3}+\dots$, whereas the tunnel formula tends to zero with $E$ because it omits the flow over the top. The term in $\theta^{2/3}$ comes from depths $u\sim\theta^{2/3}$, where $S\sim1$. WKB in the form $e^{-S}$ presumes $S\gg1$, so this term belongs to the transmission rule and is not an established property of the contact.

**On a fortunate cancellation.** The saddle has width $\sqrt2\,\theta$ and lies $\theta^2$ from the top. Their ratio $\theta/\sqrt2$ is 1.14 here, so the edge cuts into the peak. The saddle value 13.6 exceeds the integral $I=$ 12.3 by 1.24, while the omitted over-barrier flow is 1. The two errors nearly cancel, and $1+I=$ 13.3.

**On the constant field.** Full depletion makes the field fall as $E(1-x/w_d)$. An electron at the saddle leaves the triangle at $x_s=\theta^2kT/(qE)=$ 1.92 nm, less than a thousandth of $w_d$, so the field is nearly constant along this path.

**On the cold or high-field end.** The saddle reaches the Fermi level when $\theta^2=b$. Beyond that, the Boltzmann factor must give way to the supply function $\ln(1+e^{-W/kT})$. Expanding $S$ linearly about $W=0$ gives

$$J=A^*T_F^2\,e^{-2b^{3/2}/(3\theta)}\,\frac{\pi p}{\sin\pi p},\qquad p=\frac{T}{T_F}=\frac{\sqrt b}{\theta},\qquad T_F=\frac{q\hbar E}{k\sqrt{8mq\phi_B}}.$$

This holds for $p<1$ when the next term of $S$, $(W/kT)^2/(4\theta\sqrt b)$, is small over the contributing energies. These extend roughly $kT/p$ below the Fermi level and $kT/(1-p)$ above it. The first thermal correction is $1+\pi^2p^2/6$. Neither $T_F$ nor $b^{3/2}/\theta$ depends on $T$, so the limit $T\to0$ is finite: 6.52 × 10⁻¹⁸ A/cm² at the stated field.

## Comments on the image force

**On the square root.** The potential energy is $q\phi_B-qEx-q^2/(16\pi\varepsilon x)$, with the image force described by $\varepsilon$. Its maximum is at $x_m=\sqrt{q/(16\pi\varepsilon E)}=$ 0.938 nm, lowered by $2qEx_m=\lambda kT$. The lowering is 65.6 meV.

**On tunnelling through the rounded top.** The curvature at $x_m$ is $-2qE/x_m$, hence $\omega=\sqrt{2qE/(mx_m)}$. For a parabola, $D=[1+e^{2\pi(W_m-W)/\hbar\omega}]^{-1}$, where $W_m$ is the lowered top. Integration gives

$$G=e^\lambda\frac{y}{\sin y},\qquad y=\frac{\hbar\omega}{2kT}=\theta\sqrt{\frac8\lambda}<\pi .$$

For small $y$ the factor is $1+y^2/6$, and within this parabolic model $y^2\propto E^{3/2}$.

**On when the parabola may be used.** The WKB exponent of the full image barrier, expanded in the depth $\delta=u-\lambda$ below the lowered top, is $(\pi\delta/y)[1+3\delta/(16\lambda)+\dots]$. The parabolic integrand decays below the top over $\delta\sim1/(\pi/y-1)$. In the worked case $y=$ 2.86, close to $\pi$, and the bracketed correction at that depth is 0.753. It is not small, so the parabolic gain is outside its premise.

**On multiplying the two gains.** The product $e^\lambda G_{\rm tf}$ describes a triangle lowered rigidly by $\lambda kT$. The image term lowers the barrier by $\lambda^2kT/(4\xi)$, which is less than $\lambda kT$ for all $\xi>\lambda/4$. The full exponent is

$$S(u)=\frac1\theta\int_{\xi_-}^{\xi_+}\!\sqrt{u-\xi-\frac{\lambda^2}{4\xi}}\,d\xi
=\frac{2\sqrt{u+\lambda}}{3\theta}\left[u\,\mathcal E(\mu)-\lambda\,\mathcal K(\mu)\right],$$

where $\xi_\pm$ are the zeros of the radicand and $\mu=(u-\lambda)/(u+\lambda)$. The complete elliptic integrals are $\mathcal K(\mu)=\int_0^{\pi/2}(1-\mu\sin^2t)^{-1/2}dt$ and $\mathcal E(\mu)=\int_0^{\pi/2}(1-\mu\sin^2t)^{1/2}dt$. For $0<u<\lambda$ the closed form continues $S$ to negative values. A combined model with $D=1/(1+e^S)$ for $0<u<b$ and $D=1$ for $u<0$ gives

$$G_c=1+\int_0^b\frac{e^u}{1+e^{S(u)}}\,du .$$

## Comments on the crossovers

**On the order of the regimes.** At the stated temperature and barrier, the groups pass their critical values at these fields:

| Condition | Meaning | $E$ (MV/cm) |
|---|---|---|
| $\lambda=1$ | image lowering equals $kT$ | 0.0543 |
| $\theta=1$ | triangular saddle lies $kT$ below the top | 0.217 |
| $y=\pi$ | parabolic-top integral diverges | 0.397 |
| $\theta=\sqrt b$ | triangular saddle reaches the Fermi level | 1.09 |

The closed forms are $4\pi\varepsilon(kT)^2/q^3$ for the first, $\sqrt{8m}(kT)^{3/2}/(q\hbar)$ for the second and $kT\sqrt{8mq\phi_B}/(q\hbar)$ for the last. Since $y\propto E^{3/4}$, the third is $E(\pi/y)^{4/3}$, evaluated from any known pair $E,y$.

**On temperature as the control.** At the stated field, $\theta=1$ at $T_1=(q\hbar E/\sqrt{8m})^{2/3}/k=$ 412 K, and $\theta=\sqrt b$ at $T_F=$ 96.4 K. For the triangular barrier, thermionic flow belongs to $T\gg T_1$ and field emission to $T<T_F$. The saddle formula requires $\theta\gg\sqrt2$ and $b-\theta^2\gg\sqrt2\,\theta$, so that its peak fits between the barrier top and the Fermi level.

**On the worked numbers.** The estimates for the same diode are:

| Estimate | $J/J_0$ |
|---|---|
| image formula, $e^\lambda$ | 12.7 |
| tunnel formula, $G_{\rm tf}$ | 13.6 |
| parabolic top, outside its premise | 131 |
| product $e^\lambda G_{\rm tf}$ | 172 |
| combined barrier, $G_c$ | 37.4 |

The combined gain is more than twice either separate gain, yet less than a third of their product. With $J_0=$ 3.38 × 10⁻⁵ A/cm², the combined model gives $J=$ 0.00126 A/cm². The diode model therefore sits in the crossover: image lowering and tunnelling both matter, and their gains do not factorise.